\section*{Exchange Energy of an Ideal Two-Dimensional Electron Gas}

\section{What a mean-field channel leaves out}

Suppose the electrons of a thin semiconductor channel are described by their kinetic energy and by the electrostatic potential of their average charge. If that charge is neutralised in the same plane, the average potential vanishes and the energy per electron is purely kinetic. For $3\times10^{11}$ electrons per cm$^2$ in GaAs this gives $+5.4$ meV. Antisymmetry of the wavefunction, however, keeps electrons of like spin apart and lowers their Coulomb energy by $6.5$ meV per electron. At this density, and for an ideally thin layer, the mean-field answer therefore has the wrong sign as well as the wrong size. The missing term also varies with density, and differently from the kinetic energy, so neither a constant shift nor a rescaled mass can repair the omission.

\section{Setting and theorem}

$N$ electrons move in a plane of area $A=L^2$ with periodic boundaries, at density $n=N/A$. The assumptions are:
\begin{itemize}
\item the layer has zero thickness, one valley and one isotropic parabolic band;
\item both spins are equally populated and the temperature is zero;
\item a rigid uniform background in the same plane neutralises the electrons;
\item the state is one Slater determinant of plane waves, filled up to the Fermi wavenumber $k_F$.
\end{itemize}
Exchange energy means the exchange part of the Coulomb expectation value in this determinant. Whatever the true ground state gains beyond the determinant is correlation energy.

Rydberg units are used: $\hbar=1$, $2m=1$, $e^2=2$. The kinetic energy is then $k^2$ and two electrons at distance $r$ have energy $2/r$. In a semiconductor, lengths are counted in effective Bohr radii $a^*$ and energies in effective Rydbergs $\mathrm{Ry}^*$. The parameter $r_s=1/\sqrt{\pi n}$ is the radius of the disc that holds one electron on average.

\paragraph{Theorem.} In the limit $N,A\to\infty$ at fixed $n$, the exchange energy per electron is
\begin{equation}
\varepsilon_x=-\frac{8k_F}{3\pi}=-\frac83\sqrt{\frac{2n}{\pi}}
=-\frac{8\sqrt2}{3\pi r_s}\approx-\frac{1.2004}{r_s}\ \text{Ry}.
\label{main}
\end{equation}
Its magnitude is proportional to $\sqrt n$.

\section{Three lemmas}

\paragraph{Lemma 1 (exchange in the determinant).} With $v(\mathbf q)$ the Fourier transform of $2/r$ and both wavevectors occupied,
\begin{equation}
E_x=-\frac1{2A}\sum_\sigma\sum_{\mathbf k\ne\mathbf k'}v(\mathbf k-\mathbf k').
\label{ex}
\end{equation}

\emph{Proof.} The interaction is
\begin{equation}
V=\frac1{2A}\sum_{\mathbf q\ne0}v(\mathbf q)
\sum_{\mathbf k\mathbf k'\sigma\sigma'}
c^\dagger_{\mathbf k+\mathbf q,\sigma}c^\dagger_{\mathbf k'-\mathbf q,\sigma'}
c_{\mathbf k'\sigma'}c_{\mathbf k\sigma}.
\end{equation}
The term $\mathbf q=0$ is absent for the following reason. Let $v_0$ be its value for an interaction cut off at the size of the sample. The electrons contribute $N(N-1)v_0/2A$, their attraction to the background $-N^2v_0/A$, and the background itself $N^2v_0/2A$. The sum is $-Nv_0/2A$. Since $v_0=\int(2/r)\,d^2r$ grows like $L$, the remainder per electron falls like $1/L$ and vanishes in the limit.

In a determinant the expectation value is nonzero only if the two creation operators refill the two emptied states. Refilling each state by its own partner needs $\mathbf q=0$, which is excluded. The other possibility is $\mathbf k+\mathbf q=\mathbf k'$ with $\sigma=\sigma'$. Exchanging the two middle operators, which belong to different states, gives
\begin{equation}
c^\dagger_{\mathbf k'\sigma}c^\dagger_{\mathbf k\sigma}
c_{\mathbf k'\sigma}c_{\mathbf k\sigma}
=-\,c^\dagger_{\mathbf k'\sigma}c_{\mathbf k'\sigma}\,
c^\dagger_{\mathbf k\sigma}c_{\mathbf k\sigma}.
\end{equation}
The right side is $-1$ when both states are occupied and zero otherwise. Because $v$ is even, this is \eqref{ex}. $\square$

The minus sign comes from one anticommutation, and the restriction to like spins from the need to refill the same spin states.

\paragraph{Lemma 2 (Coulomb energy in the plane).} For $q>0$, $v(q)=4\pi/q$.

\emph{Proof.} Insert a factor $e^{-\eta r}$ with $\eta>0$, to be removed at the end. The area element $r\,dr\,d\theta$ cancels the $1/r$, so the radial integral is elementary:
\begin{equation}
\int\frac2r e^{-\eta r-i\mathbf q\cdot\mathbf r}d^2r
=2\int_0^{2\pi}\!\frac{d\theta}{\eta+iq\cos\theta}
=2\int_0^{2\pi}\!\frac{\eta\,d\theta}{\eta^2+q^2\cos^2\theta}.
\end{equation}
In the last step numerator and denominator were multiplied by $\eta-iq\cos\theta$; the part odd in $\cos\theta$ integrates to zero. Four equal quadrants and $t=\tan\theta$ give
\begin{equation}
8\eta\int_0^\infty\frac{dt}{\eta^2+q^2+\eta^2t^2}
=\frac{4\pi}{\sqrt{\eta^2+q^2}}\longrightarrow\frac{4\pi}{q}
\quad(\eta\to0).\qquad\square
\label{angular}
\end{equation}

\paragraph{Lemma 3 (overlap of two Fermi discs).} Two discs of radius $k_F$ with centres a distance $q\le2k_F$ apart share the area
\begin{equation}
S(q)=2k_F^2\left[\arccos y-y\sqrt{1-y^2}\right],\qquad y=\frac{q}{2k_F}.
\label{lens}
\end{equation}

\emph{Proof.} The common chord cuts the shared region into two equal circular segments, and lies at distance $q/2=k_Fy$ from each centre. Seen from a centre, half of the chord subtends the angle $\alpha=\arccos y$. The segment is a sector of area $k_F^2\alpha$ less a triangle of area $k_F^2\sin\alpha\cos\alpha=k_F^2y\sqrt{1-y^2}$. Twice the difference is \eqref{lens}. $\square$

\section{Proof of the theorem}

Each spin holds one state per area $(2\pi)^2/A$ of wavevector space, so
\begin{equation}
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
k_F=\sqrt{2\pi n}=\frac{\sqrt2}{r_s}.
\label{kf}
\end{equation}
In \eqref{ex} replace each sum by $A\int d^2k/(2\pi)^2$. The singularity $1/q$ is integrable in two dimensions, because the area element supplies a factor $q$. The two spins give a factor 2, and division by $N=nA$ leaves
\begin{equation}
\varepsilon_x=-\frac1n\int\!\!\int_{k,k'<k_F}
\frac{d^2k\,d^2k'}{(2\pi)^4}\,v(\mathbf k-\mathbf k').
\label{double}
\end{equation}
Set $\mathbf q=\mathbf k-\mathbf k'$. For given $\mathbf q$, both $\mathbf k$ and $\mathbf k-\mathbf q$ must lie in the Fermi disc, so the allowed $\mathbf k$ fill the area $S(q)$. Hence
\begin{equation}
\varepsilon_x=-\frac1{16\pi^4n}\int_0^{2k_F}2\pi q\,\frac{4\pi}{q}\,S(q)\,dq
=-\frac1{2\pi^2n}\int_0^{2k_F}S(q)\,dq.
\end{equation}
Now $dq=2k_F\,dy$, and by \eqref{kf} $1/n=2\pi/k_F^2$. The prefactor becomes $(1/2\pi^2)(2\pi/k_F^2)(4k_F^3)=4k_F/\pi$, so
\begin{equation}
\varepsilon_x=-\frac{4k_F}{\pi}\int_0^1
\left[\arccos y-y\sqrt{1-y^2}\right]dy.
\label{yint}
\end{equation}
The two parts are
\begin{align}
\int_0^1\arccos y\,dy&=\big[y\arccos y\big]_0^1
+\int_0^1\frac{y\,dy}{\sqrt{1-y^2}}=0+1,\\
\int_0^1y\sqrt{1-y^2}\,dy&=\left[-\tfrac13(1-y^2)^{3/2}\right]_0^1=\tfrac13.
\end{align}
Their difference is $2/3$, so $\varepsilon_x=-8k_F/3\pi$. Equation \eqref{kf} gives the other forms in \eqref{main}. $\square$

\paragraph{Comparison with a finite sum.} The double sum \eqref{ex} can be evaluated directly for a square of unit side. It omits the cell at $\mathbf k=\mathbf k'$, which the integral includes. In the unit square $v=2/|\mathbf m|$ for $\mathbf q=2\pi\mathbf m$, and the energy per electron is minus a sum of $1/|\mathbf m|$ weighted by the overlap $S(q)/\pi k_F^2$. For a large Fermi disc this weight is close to 1 over many cells around $\mathbf q=0$. The sum of $1/|\mathbf m|$ over nonzero integer vectors then differs from the corresponding integral by a constant, which can be found with both damped by the same broad Gaussian. Numerically, sum minus integral is $-3.900$. Because the energy is minus the sum, the leading correction is to add $-3.900$ Ry to the raw energy per electron. For $N=450$ the raw sum gives $-41.300$ Ry, the corrected one $-45.200$ Ry, and \eqref{main} gives $-45.135$ Ry. Over four fillings from $N=450$ to $3770$ the corrected sums deviate from the formula by at most $0.14\,\%$, and their fitted power of density is $0.4994$.

\section{Why the power is one half}

The same energy can be read in real space. The density matrix of one spin is
\begin{equation}
\rho(r)=\int_{k<k_F}\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\mathbf r}
=\frac1{2\pi}\int_0^{k_F}kJ_0(kr)\,dk=\frac{k_FJ_1(k_Fr)}{2\pi r},
\end{equation}
where the angular integral gave $2\pi J_0$ and $\int_0^XtJ_0(t)\,dt=XJ_1(X)$ was used. Writing $v$ in \eqref{double} as the integral of $(2/r)e^{-i(\mathbf k-\mathbf k')\cdot\mathbf r}$ turns the two wavevector integrals into $\rho^2$:
\begin{equation}
\varepsilon_x=-\frac1n\int\frac2r\rho^2\,d^2r
=\frac12\int\frac2r\,h(r)\,d^2r,\qquad h=-\frac2n\rho^2 .
\label{rho}
\end{equation}
With $x=k_Fr$ and $k_F^4=4\pi^2n^2$,
\begin{equation}
h(r)=-\frac n2\left[\frac{2J_1(x)}{x}\right]^2 .
\end{equation}
This is the exchange hole, the change in electron density around a given electron. At $r=0$ the bracket is 1, so $h=-n/2$ and the whole like-spin density is removed. By Parseval's theorem $\int\rho^2d^2r$ equals the density of one spin, $n/2$, so the hole contains $-(2/n)(n/2)=-1$ electron at every density.

A missing charge of fixed size, spread over a radius proportional to $1/k_F$, has a Coulomb energy proportional to $k_F$, hence to $\sqrt n$. The radial integral in \eqref{rho} makes this explicit:
\begin{equation}
\varepsilon_x=-\frac{4\pi}{n}\int_0^\infty\rho^2dr
=-2k_F\int_0^\infty\frac{J_1^2(x)}{x^2}dx .
\end{equation}
Numerical integration gives $0.424413$ for the last integral. This agrees with the value $4/(3\pi)$ that the theorem requires.

\section{Consequences and further cases}

\paragraph{Kinetic energy.} The mean of $k^2$ over the disc is
\begin{equation}
\varepsilon_k=\frac{\int_0^{k_F}k^3dk}{\int_0^{k_F}k\,dk}
=\frac{k_F^2}{2}=\pi n=\frac1{r_s^2},\qquad
\frac{|\varepsilon_x|}{\varepsilon_k}=1.2004\,r_s .
\end{equation}
Exchange grows in magnitude with density but loses relative weight, because the kinetic energy grows linearly. The two are equal in size at $r_s\approx0.83$.

\paragraph{Adding an electron.} The exchange energy per area, $n\varepsilon_x$, is proportional to $n^{3/2}$. The exchange part of the chemical potential is therefore $d(n\varepsilon_x)/dn=\frac32\varepsilon_x$. It exceeds $\varepsilon_x$ in magnitude because a new electron also shrinks the holes of the others.

\paragraph{Ordinary units.} In a medium of permittivity $\epsilon=\epsilon_0\epsilon_r$, $\mathrm{Ry}^*=e^2/(8\pi\epsilon a^*)$. Hence
\begin{equation}
\varepsilon_x=-\frac{8}{3\pi}(k_Fa^*)\,\mathrm{Ry}^*
=-\frac{4}{3\pi}\,\frac{e^2k_F}{4\pi\epsilon}.
\end{equation}
The mass has cancelled: at fixed density, the plane-wave determinant does not depend on it. The mass enters through the kinetic energy with which exchange is compared.

\paragraph{Several valleys or one spin.} Let $g$ equally filled spin-valley components replace the two spins, with exchange between different components neglected. Then $n=gk_F^2/4\pi$, and the factor $1/n$ in \eqref{double} becomes $g/2n=2\pi/k_F^2$, as before. So $\varepsilon_x=-8k_F/3\pi$ still holds, now with $k_F=\sqrt{4\pi n/g}$. At fixed $n$ and permittivity the magnitude changes by $\sqrt{2/g}$. Two valleys with two spins, as in the lowest subband of a Si(001) channel, give $1/\sqrt2$; full spin polarisation in one valley gives $\sqrt2$.

The last case limits the assumption of equal spins. Polarisation doubles the kinetic energy at fixed $n$. Among these determinants the polarised one is lower when
\begin{equation}
\frac{2-1}{r_s^2}<\frac{1.2004(\sqrt2-1)}{r_s},\qquad\text{that is}\quad r_s>2.01 .
\end{equation}
This is a Hartree--Fock statement. Correlation is absent from it, so it does not locate a transition of the real gas.

\paragraph{High temperature.} To first order in the interaction, \eqref{rho} holds at finite temperature with free-electron occupations in $\rho$. It then gives the mean interaction energy, which at fixed $n$ and $T$ is also the first-order change of the free energy. The first-order change of the internal energy is $\varepsilon_x-T\,\partial\varepsilon_x/\partial T$, and the two coincide only at $T=0$. Let $\tau=k_BT$ be much larger than the Fermi energy. The occupation is then proportional to $e^{-k^2/\tau}$, and its Fourier transform, normalised to $\rho(0)=n/2$, is $\rho=(n/2)e^{-\tau r^2/4}$. Therefore
\begin{equation}
\varepsilon_x\to-\frac{4\pi}{n}\,\frac{n^2}{4}\int_0^\infty e^{-\tau r^2/2}dr
=-\pi n\sqrt{\frac{\pi}{2\tau}} .
\label{hot}
\end{equation}
The hole now has the size of the thermal wavelength, whatever the density, and holds less than one electron. The magnitude grows linearly with $n$. The square-root law belongs to the degenerate gas.

\paragraph{Finite thickness.} Let all electrons share the normalised profile $|\phi(z)|^2$ across the layer. Two electrons at height difference $z$ have energy $2/\sqrt{r^2+z^2}$, whose planar transform is $(4\pi/q)e^{-q|z|}$. To verify this, transform back: the result is $2\int_0^\infty e^{-q|z|}J_0(qr)\,dq$. With $J_0$ written as an angular average, this is twice the average of $1/(|z|-ir\cos\theta)$, which by the integral in \eqref{angular} is $2/\sqrt{r^2+z^2}$. The integrand of \eqref{yint} therefore acquires the factor $F(2k_Fy)$, where
\begin{equation}
F(q)=\int\!\!\int|\phi(z)|^2|\phi(z')|^2e^{-q|z-z'|}dz\,dz'\le1 .
\end{equation}
Thickness weakens exchange. Since $F$ decreases with $q$, the ratio $|\varepsilon_x|/k_F$ falls as the density rises at fixed profile, and the local power of density is below one half.

\section{A gallium arsenide quantum well}

Take a 10 nm GaAs well between AlGaAs barriers with $n=3\times10^{11}$ cm$^{-2}$. Rough typical parameters are a mass of $0.067$ electron masses, $\epsilon_r=12.9$ and a barrier of $0.23$ eV. They give $a^*=10.19$ nm and $\mathrm{Ry}^*=5.478$ meV. Since $n=3\times10^{-3}$ nm$^{-2}$,
\begin{align}
na^{*2}&=0.003\times10.189^2=0.3114,\\
k_Fa^*&=\sqrt{2\pi\times0.3114}=1.399,\qquad r_s=1.011,\\
\varepsilon_k&=\tfrac12(1.399)^2\times5.478\ \text{meV}=5.36\ \text{meV},\\
\varepsilon_x&=-\frac{8\times1.399}{3\pi}\times5.478\ \text{meV}=-6.50\ \text{meV}.
\end{align}
At one quarter of this density exchange is $-3.25$ meV, and at four times the density $-13.01$ meV: each fourfold step doubles it. The kinetic energy rises fourfold per step, from $1.34$ through $5.36$ to $21.44$ meV, and overtakes exchange between the last two densities. The exchange part of the chemical potential at the middle density is $\frac32(-6.50)=-9.8$ meV, comparable with the Fermi energy of $10.7$ meV.

A real well of this kind departs from the ideal plane in several ways, estimated here one at a time. Among the corrections to the ideal exchange energy estimated here, two matter most at low temperature. With the ground-state profile of the finite well, calculated for a flat bottom and equal masses in well and barrier, exchange falls to $-5.33$ meV. That is $18\,\%$ less in magnitude, and the local power of density becomes $0.41$ at fixed profile. Correlation, taken from the Attaccalite--Moroni--Gori-Giorgi--Bachelet parametrisation for the ideal plane, adds $-1.2$ meV, or $19\,\%$ of the ideal exchange. These two numbers have opposite signs and similar size, but they do not refer to the same layer: the correlation value is for zero thickness. The factor $F(q)$ weakens correlation as well. In the random-phase approximation the profile of this well reduces it to about $0.4$ of its zero-thickness value, which would leave roughly $-0.5$ meV. In the 10 nm well the two shifts therefore offset each other only in part, and the ideal formula is not made accurate by their sum.

Temperature decides whether the law applies at all. At 4.2 K, $k_BT=0.36$ meV is small beside the Fermi energy and exchange loses $0.3\,\%$ of its magnitude. At 300 K, $k_BT=25.9$ meV exceeds the Fermi energy. Exchange then drops to $-2.9$ meV, a loss of $55\,\%$, and the local power of density is $0.94$, close to the linear law. With $\tau=25.85/5.478=4.72$, the limit \eqref{hot} gives $-3.1$ meV, already near the full result. These values are for zero thickness; with the profile of the well the 300 K value is $-2.0$ meV. They are also free-energy terms: for zero thickness the first-order change of the internal energy is $-4.2$ meV at 300 K, and at 4.2 K it is $0.2\,\%$ larger in magnitude than at $T=0$. A room-temperature channel at this density should therefore not be assigned the zero-temperature exchange energy.

The remaining effects estimated here change exchange less. The second subband lies about $90$ meV above the first, far beyond the Fermi energy; at 300 K its estimated occupation is about $4\,\%$ of that of the first. For neutralising charge placed symmetrically outside the well, the electrons' own charge bends the well bottom by about $6$ meV between centre and edge, which is small beside the subband spacing, so the flat-bottom profile is a fair start. Such charge also leaves an average electrostatic energy, which is absent when the background lies in the plane of the electrons. It grows with the distance of the charge from the well, can exceed the exchange energy in magnitude, and must be added separately. The barriers have a somewhat lower permittivity, roughly $12.0$. Using that value everywhere would raise the magnitude of exchange by $7.5\,\%$. At fixed profile this is an upper bound on the change in exchange caused by the dielectric mismatch, since only the barriers have the lower value. The mismatch also gives each electron an image energy of its own, which is not part of exchange and is not included here.

\section*{Computed results}
\begin{verbatim}
overlap integral: 0.666667
hole integral of (J1/x)^2: 0.424413
hole charge, cut at kF r = 2000: -0.9997 electrons
eps_x * r_s: -1.2004 Ry
lattice constant for omitted q=0 cell: -3.9000
box N=450: raw -41.300, corrected -45.200, formula -45.135 Ry (unit box)
box N=978: raw -62.699, corrected -66.599, formula -66.539 Ry (unit box)
box N=1946: raw -90.004, corrected -93.904, formula -93.860 Ry (unit box)
box N=3770: raw -126.771, corrected -130.671, formula -130.641 Ry (unit box)
box: largest deviation 0.143 %
box: fitted power of density 0.4994
input mass: 0.067 m_e; permittivity: 12.9
input well width: 10.0 nm; barrier: 0.23 eV
input density: 3.00e+11 cm^-2
effective Bohr radius: 10.189 nm
effective Rydberg: 5.478 meV
density in effective units: 0.3114 per a*^2
kF: 0.1373 nm^-1; kF a*: 1.3988
r_s: 1.0110
Fermi energy: 10.719 meV
kinetic energy per electron: 5.359 meV
exchange energy per electron: -6.504 meV
same from SI real-space integral: -6.504 meV
exchange/kinetic magnitude: 1.214
density 7.50e+10 cm^-2: exchange -3.252 meV, kinetic 1.340 meV
density 3.00e+11 cm^-2: exchange -6.504 meV, kinetic 5.359 meV
density 1.20e+12 cm^-2: exchange -13.009 meV, kinetic 21.438 meV
finite-well ground level: 32.09 meV
subband spacing: 90.6 meV
exchange with thickness: -5.333 meV
thickness change of magnitude: -18.0 %
local power of density with thickness: 0.413
correlation energy per electron: -1.207 meV
correlation/exchange: 18.6 %
kT at 4.2 K: 0.362 meV; at 300 K: 25.85 meV
exchange at 4.2 K: -6.485 meV
4.2 K change of magnitude: -0.30 %
exchange at 300 K: -2.905 meV
300 K change of magnitude: -55.3 %
local power of density at 300 K: 0.939
second/first subband occupation, 300 K: 3.70 %
band bending, centre to well edge: 6.32 meV
input barrier permittivity: 12.0
exchange rise if barrier permittivity held everywhere: 7.5 %
\end{verbatim}
